**Edge mass and nonparabolicity from a weighted plasma-edge fit**

For the band E(1 + αE) = ħ²k²/(2m₀), the program tests the zero-temperature line m*² = m₀² + 2αħ²m₀(3π²n)^(2/3), where m* is the optical mass, m₀ the edge mass, α the nonparabolicity and n the electron density. It asserts that the current of a displaced Fermi sphere gives this mass, that integrating the line returns the dispersion, and that numerically located reflectivity minima return the input parameters. It also asserts that the predicted fit errors agree within 10% with the scatter of 6000 noisy repetitions. Further assertions cover the thermal mass shift at 77 K, a mass sum rule for the eight-state k.p model, the low-density limit of its blocked permittivity, and the effect of a common density error. The simulated six-sample series, with rough InAs-like inputs m₀ = 0.024 mₑ and α = 2.5 eV⁻¹, gives m₀ = 0.0253 ± 0.0013 mₑ and α = 2.29 ± 0.18 eV⁻¹. The output also shows that, for carriers in this ideal band, room temperature, a constant damping of 4 meV and blocked interband transitions with a static response together shift the extracted m₀ by +16% and α by −26% when they are ignored.

## Verification by program

```python
# Result under test: for E(1 + alpha E) = hbar^2 k^2/(2 m0), a degenerate gas has
#   m_opt^2 = m0^2 + 2 alpha hbar^2 m0 (3 pi^2 n)^(2/3),
# where m_opt is the mass in the free-carrier optical weight n e^2/m_opt.
# The program also tests a weighted fit that extracts m0 and alpha from plasma edges.
# Units: energy eV, length nm, density nm^-3 (1e18 cm^-3 = 1e-3 nm^-3), mass m_e.
# H = hbar^2/m_e; Q = e^2/epsilon_0; alpha = nonparabolicity; m0 = edge mass.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

H = sc.hbar**2 / sc.m_e / sc.e * 1e18
Q = sc.e / sc.epsilon_0 * 1e9
KB = sc.k / sc.e
C = (3*np.pi**2)**(2/3)
M0, ALPHA = 0.024, 2.5
EPS_INF, EPS_STATIC, E_TO = 12.0, 15.0, 0.027
LATTICE = EPS_STATIC - EPS_INF
R_N, R_W = 0.02, 0.005
density = np.array([1, 2, 4, 7, 12, 20])*1e-3


def energy(k):
    gamma = H*k**2/(2*M0)
    return 2*gamma/(1 + np.sqrt(1 + 4*ALPHA*gamma))


def fermi_k(n):
    return (3*np.pi**2*n)**(1/3)


def line_mass(n):
    return np.sqrt(M0**2 + 2*ALPHA*H*M0*C*n**(2/3))


def background(w, eps_inf=EPS_INF, lattice=LATTICE):
    return eps_inf + lattice*E_TO**2/(E_TO**2 - w**2)


def edge_mass(n, w, eps_inf=EPS_INF, lattice=LATTICE):
    return H*Q*n/((background(w, eps_inf, lattice) - 1)*w**2)


def minimum_energy(n, mass, eps_inf=EPS_INF, damping=0.0):
    """Energy of the reflectivity minimum above E_TO, found from the reflectivity itself."""
    weight = H*Q*n/mass
    root = brentq(lambda w: background(w, eps_inf) - weight/w**2 - 1,
                  1.001*E_TO, 3.0)

    def reflectivity(w):
        eps = background(w, eps_inf) - weight/(w*(w + 1j*damping))
        index = np.sqrt(eps + 0j)
        return abs((index - 1)/(index + 1))**2

    return minimize_scalar(reflectivity, bounds=(0.97*root, 1.3*root),
                           method="bounded", options={"xatol": 1e-11}).x


def fit_line(n, mass, w, weighted=True):
    """Fit mass^2 = a + b n^(2/3); the last axis runs over samples."""
    x, y = n**(2/3), mass**2
    lattice_slope = 2*LATTICE*E_TO**2*w**2/(E_TO**2 - w**2)**2
    sens = 2 + lattice_slope/(background(w) - 1)
    variance = y**2 if weighted else np.ones_like(y)
    for _ in range(8 if weighted else 1):
        g = 1/variance
        s0, s1, s2 = g.sum(-1), (g*x).sum(-1), (g*x*x).sum(-1)
        t0, t1 = (g*y).sum(-1), (g*x*y).sum(-1)
        det = s0*s2 - s1**2
        a, b = (s2*t0 - s1*t1)/det, (s0*t1 - s1*t0)/det
        if weighted:
            bx = b[..., None]*x
            line = a[..., None] + bx
            variance = ((2*line - 2*bx/3)*R_N)**2 + (2*sens*line*R_W)**2
    g = 1/variance
    s0, s1, s2 = g.sum(-1), (g*x).sum(-1), (g*x*x).sum(-1)
    det = s0*s2 - s1**2
    cov = np.array([[s2/det, -s1/det], [-s1/det, s0/det]])
    chi2 = (g*(y - a[..., None] - b[..., None]*x)**2).sum(-1)
    return a, b, cov, chi2


def parameters(a, b):
    return np.sqrt(a), b/(2*H*np.sqrt(a)*C)


def parameter_errors(a, b, cov):
    m, al = parameters(a, b)
    grad = np.array([-al/(2*a), al/b])
    return np.sqrt(cov[0, 0])/(2*m), np.sqrt(grad @ cov @ grad)


# Optical mass from the current of a displaced Fermi sphere.
nodes, gauss = np.polynomial.legendre.leggauss(40)
current_error = 0.0
for n in density:
    kf, shift, h = fermi_k(n), 1e-3, 1e-4
    k = kf*(nodes + 1)/2
    kk, cc = np.meshgrid(k, nodes, indexing="ij")
    kz, kt2 = kk*cc + shift, kk**2*(1 - cc**2)
    velocity = (energy(np.sqrt(kt2 + (kz+h)**2))
                - energy(np.sqrt(kt2 + (kz-h)**2)))/(2*h)
    volume = gauss[:, None]*gauss[None, :]*kk**2*kf/2
    mean_velocity = 3/(2*kf**3)*np.sum(volume*velocity)
    current_error = max(current_error,
                        abs(H*shift/mean_velocity/line_mass(n) - 1))
assert current_error < 2e-4

# Curvature mass is different, and the straight line implies the dispersion.
for n in density:
    k, h = fermi_k(n), 1e-3
    second = (energy(k+h) - 2*energy(k) + energy(k-h))/h**2
    assert abs(H/second/(M0*(1 + 2*ALPHA*energy(k))**3) - 1) < 1e-4
    integral = quad(lambda q: H*q/np.sqrt(M0**2 + 2*ALPHA*H*M0*q*q), 0, k)[0]
    assert abs(integral*(1 + ALPHA*integral) - H*k*k/(2*M0)) < 1e-9

# Noise-free extraction through the numerical reflectivity minimum.
mass_true = line_mass(density)
edge = np.array([minimum_energy(n, m) for n, m in zip(density, mass_true)])
a0, b0, cov0, _ = fit_line(density, edge_mass(density, edge), edge)
m_clean, alpha_clean = parameters(a0, b0)
assert abs(m_clean/M0 - 1) < 1e-5 and abs(alpha_clean/ALPHA - 1) < 1e-5

# Repeated noisy experiments test the predicted parameter errors.
rng = np.random.default_rng(12)
trials = 6000
n_mc = density*(1 + R_N*rng.standard_normal((trials, 6)))
w_mc = edge*(1 + R_W*rng.standard_normal((trials, 6)))
m_mc = edge_mass(n_mc, w_mc)
a_mc, b_mc, _, _ = fit_line(n_mc, m_mc, w_mc)
a_eq, b_eq, _, _ = fit_line(n_mc, m_mc, w_mc, weighted=False)
assert np.all(a_mc > 0)
pm_mc, pa_mc = parameters(a_mc, b_mc)
pred_m, pred_a = parameter_errors(a0, b0, cov0)
assert abs(pm_mc.std()/pred_m - 1) < 0.10
assert abs(pa_mc.std()/pred_a - 1) < 0.10
assert a_mc.std() < a_eq.std()

# One set of synthetic readings, rounded as printed before the fit.
rng = np.random.default_rng(2024)
n_read = np.round(density*(1 + R_N*rng.standard_normal(6))*1e3, 2)*1e-3
w_read = np.round(edge*(1 + R_W*rng.standard_normal(6)), 4)
m_read = edge_mass(n_read, w_read)
a, b, cov, chi2 = fit_line(n_read, m_read, w_read)
m_fit, alpha_fit = parameters(a, b)
err_m, err_a = parameter_errors(a, b, cov)
assert abs(m_fit - M0) < 3*err_m and abs(alpha_fit - ALPHA) < 3*err_a


def thermal_mass(n, temperature, count=500):
    """Optical mass and chemical potential at fixed density."""
    kt = KB*temperature
    z, wt = np.polynomial.legendre.leggauss(count)

    def moments(mu):
        low, high = max(0.0, mu - 40*kt), mu + 40*kt
        e = low + (high-low)*(z+1)/2
        minus_df = 1/(4*kt*np.cosh((e-mu)/(2*kt))**2)
        k3 = (2*M0*e*(1 + ALPHA*e)/H)**1.5
        common = wt*(high-low)/2*minus_df*k3/(3*np.pi**2)
        return common.sum(), (common/(M0*(1 + 2*ALPHA*e))).sum()

    ef = energy(fermi_k(n))
    mu = brentq(lambda v: moments(v)[0] - n, ef - 5*kt, ef + 5*kt, xtol=1e-13)
    total, weight = moments(mu)
    return total/weight, mu


def thermal_estimate(n, temperature):
    gamma = H*fermi_k(n)**2/(2*M0)
    return (np.pi*KB*temperature)**2*ALPHA/3*(
        5/(2*gamma) - 6*ALPHA/(1 + 4*ALPHA*gamma))


shift77 = thermal_mass(density[2], 77)[0]/mass_true[2] - 1
assert abs(shift77/thermal_estimate(density[2], 77) - 1) < 0.04
hot = [thermal_mass(n, 300) for n in density]
mass_hot = np.array([v[0] for v in hot])
hot_shift = mass_hot/mass_true - 1
thermal_mesh = abs(thermal_mass(density[0], 300, 250)[0]/mass_hot[0] - 1)
assert thermal_mesh < 1e-6

# Eight-state k.p Hamiltonian: s and p orbitals with spin-orbit coupling.
GAP, SPLIT = 0.36, 0.39
P2 = (1/M0 - 1)*3*H/2/(2/GAP + 1/(GAP + SPLIT))
orbital = np.diag([GAP, -SPLIT/3, -SPLIT/3, -SPLIT/3]).astype(complex)
H_ZERO = np.kron(np.eye(2), orbital)
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
D_K = []
for i in range(3):
    ang = np.zeros((4, 4), complex)
    j, l = (i+1) % 3, (i+2) % 3
    ang[j+1, l+1], ang[l+1, j+1] = -1j, 1j
    H_ZERO += SPLIT/3*np.kron(pauli[i], ang)
    d = np.zeros((4, 4), complex)
    d[0, i+1], d[i+1, 0] = 1j*np.sqrt(P2), -1j*np.sqrt(P2)
    D_K.append(np.kron(np.eye(2), d))


def kane_point(k):
    """Optical mass, and interband sums with inverse gap and inverse cubed gap."""
    e, v = np.linalg.eigh(H_ZERO + k*D_K[2])
    cond, val = v[:, 6:], v[:, :6]
    slope = H*k + np.trace(cond.conj().T @ D_K[2] @ cond).real/2
    strength = sum(abs(cond.conj().T @ d @ val)**2 for d in D_K)/3
    gaps = e[6:, None] - e[None, :6]
    return H*k/slope, (strength/gaps).sum(), (strength/gaps**3).sum()


def kane_integrals(n, count=40):
    kf = fermi_k(n)
    z, wt = np.polynomial.legendre.leggauss(count)
    k, dk = kf*(z+1)/2, wt*kf/2
    sums = np.array([kane_point(q)[1:] for q in k])
    inverse_mass = 3/kf**3*np.sum(dk*k**2*(1 + sums[:, 0]/H))
    blocked = 2*Q*np.sum(dk*k**2*sums[:, 1])/(2*np.pi**2)
    return inverse_mass, blocked


mass_kane = np.array([kane_point(fermi_k(n))[0] for n in density])
kane_data = np.array([kane_integrals(n) for n in density])
assert np.max(abs(kane_data[:, 0]*mass_kane - 1)) < 1e-7
blocked = kane_data[:, 1]
block_mesh = abs(kane_integrals(density[-1], 20)[1] - blocked[-1])
assert block_mesh < 1e-6
tiny = 1e-9
limit = 2*Q*tiny*P2*(2/GAP**3 + 1/(GAP+SPLIT)**3)/3
assert abs(kane_integrals(tiny)[1]/limit - 1) < 1e-3
k1, k2 = 0.01, 0.02
y1, y2 = kane_point(k1)[0]**2, kane_point(k2)[0]**2
edge_slope = (y2-y1)/(k2**2-k1**2)
kane_m0 = np.sqrt(y1 - edge_slope*k1**2)
kane_alpha = edge_slope/(2*H*kane_m0)
assert abs(kane_m0/M0 - 1) < 1e-4


def extracted(mass, eps=None, damping=0.0, assumed_eps=EPS_INF, lattice=LATTICE):
    eps = np.full(6, EPS_INF) if eps is None else eps
    w = np.array([minimum_energy(n, m, e, damping)
                  for n, m, e in zip(density, mass, eps)])
    apparent = edge_mass(density, w, assumed_eps, lattice)
    aa, bb, _, _ = fit_line(density, apparent, w)
    assert aa > 0 and bb > 0
    return parameters(aa, bb)


DAMP = 0.004
effects = [
    ("300 K", extracted(mass_hot)),
    ("damping 4 meV", extracted(mass_true, damping=DAMP)),
    ("lattice term omitted", extracted(mass_true, lattice=0.0)),
    ("blocked interband", extracted(mass_true, eps=EPS_INF-blocked)),
    ("300 K+damping+blocked", extracted(mass_hot, EPS_INF-blocked, DAMP)),
    ("assumed eps_inf +0.3", extracted(mass_true, assumed_eps=EPS_INF+0.3)),
]
scale = 1.05
aa, bb, _, _ = fit_line(scale*density, edge_mass(scale*density, edge), edge)
calibrated = parameters(aa, bb)
assert abs(calibrated[0]/(scale*M0) - 1) < 1e-5
assert abs(calibrated[1]/(scale**(1/3)*ALPHA) - 1) < 1e-5
effects.append(("density scale +5%", calibrated))
kane_fit = extracted(mass_kane)
ak, bk, _, _ = fit_line(density, mass_kane, edge)
kane_residual = np.max(abs(ak + bk*density**(2/3) - mass_kane**2)/mass_kane**2)
assert kane_residual > 1e-5

# Satellite valleys: rough offset and total density-of-states mass.
L_OFFSET, L_MASS = 0.70, 0.29
kt = KB*300
n_l = 2*(L_MASS*kt/(2*np.pi*H))**1.5*np.exp(-(L_OFFSET-hot[-1][1])/kt)
k_l = np.sqrt(2*M0*L_OFFSET*(1 + ALPHA*L_OFFSET)/H)
n_limit = k_l**3/(3*np.pi**2)

print(f"hbar^2/m_e = {H:.6f} eV nm^2; e^2/eps0 = {Q:.5f} eV nm")
print(f"Model: m0 = {M0:.3f} m_e; alpha = {ALPHA:.2f} 1/eV")
print(f"eps_inf = {EPS_INF:.1f}; eps_static = {EPS_STATIC:.1f}; TO = {E_TO*1e3:.1f} meV")
print(f"Relative errors: density {R_N*100:.1f} %, edge energy {R_W*100:.1f} %")
print(f"Displaced-sphere largest mass difference = {current_error:.1e} (relative)")
print("Ideal: n [1e18 cm^-3], k_F [1/nm], E_F [eV], m* [m_e], E_min [meV]")
for n, m, w in zip(density, mass_true, edge):
    kf = fermi_k(n)
    print(f"  {n*1e3:5.1f} {kf:.4f} {energy(kf):.4f} {m:.5f} {w*1e3:.2f}")
print("Readings: n [1e18 cm^-3], E_min [meV], m* [m_e], fitted m* [m_e]")
for n, w, m in zip(n_read, w_read, m_read):
    print(f"  {n*1e3:5.2f} {w*1e3:.1f} {m:.5f} {np.sqrt(a+b*n**(2/3)):.5f}")
print(f"Intercept a = {a:.5e} +/- {np.sqrt(cov[0,0]):.1e} m_e^2")
print(f"Slope b = {b:.5e} +/- {np.sqrt(cov[1,1]):.1e} m_e^2 nm^2")
print(f"Correlation of a and b = {cov[0,1]/np.sqrt(cov[0,0]*cov[1,1]):.3f}")
print(f"Chi-squared = {chi2:.2f} for {len(density)-2} degrees of freedom")
print(f"Fitted m0 = {m_fit:.5f} +/- {err_m:.5f} m_e = {m_fit*sc.m_e:.3e} kg")
print(f"Fitted alpha = {alpha_fit:.3f} +/- {err_a:.3f} 1/eV")
print(f"Predicted spreads: m0 {pred_m:.5f} m_e, alpha {pred_a:.3f} 1/eV")
print(f"Repeated-fit spreads: m0 {pm_mc.std():.5f} m_e, alpha {pa_mc.std():.3f} 1/eV")
print(f"Repeated-fit means: m0 {pm_mc.mean():.5f} m_e, alpha {pa_mc.mean():.3f} 1/eV")
print(f"Intercept spread: weighted {a_mc.std():.2e}, equal {a_eq.std():.2e} m_e^2")
print(f"300 K mass shift: lowest n {hot_shift[0]*100:.2f} %, highest {hot_shift[-1]*100:.2f} %")
print(f"Thermal expansion at lowest n = {thermal_estimate(density[0],300)*100:.2f} %")
print(f"Lowest E_F/(k_B 300 K) = {energy(fermi_k(density[0]))/kt:.2f}")
mob = sc.hbar/(DAMP*mass_true*sc.m_e)*1e4
print(f"4 meV damping mobility: {mob[0]:.0f} to {mob[-1]:.0f} cm2/Vs")
print(f"k.p inputs: gap {GAP:.2f} eV, spin-orbit splitting {SPLIT:.2f} eV")
print(f"Blocked permittivity: lowest n {blocked[0]:.3f}, highest {blocked[-1]:.3f}")
print(f"Mesh shifts: blocked permittivity {block_mesh:.1e}, thermal mass {thermal_mesh:.1e} (relative)")
print("Effect: change of extracted m0 [%], alpha [%]")
for label, (mm, al) in effects:
    print(f"  {label}: {(mm/M0-1)*100:+.2f}, {(al/ALPHA-1)*100:+.2f}")
print(f"Three-level edge: m0 {kane_m0:.5f} m_e, alpha {kane_alpha:.3f} 1/eV")
print(f"Three-level line fit: m0 {kane_fit[0]:.5f} m_e, alpha {kane_fit[1]:.3f} 1/eV")
print(f"Three-level largest residual in m*^2 = {kane_residual*100:.3f} %")
print(f"Satellite inputs: offset {L_OFFSET:.2f} eV, total DOS mass {L_MASS:.2f} m_e")
print(f"Satellite density at highest n, 300 K = {n_l*1e21:.2e} cm^-3")
print(f"Density where E_F reaches satellite edge = {n_limit*1e21:.2e} cm^-3")
print("every check passed")
```

Printed output:

```
hbar^2/m_e = 0.076200 eV nm^2; e^2/eps0 = 18.09513 eV nm
Model: m0 = 0.024 m_e; alpha = 2.50 1/eV
eps_inf = 12.0; eps_static = 15.0; TO = 27.0 meV
Relative errors: density 2.0 %, edge energy 0.5 %
Displaced-sphere largest mass difference = 2.0e-06 (relative)
Ideal: n [1e18 cm^-3], k_F [1/nm], E_F [eV], m* [m_e], E_min [meV]
    1.0 0.3094 0.1174 0.03809 59.51
    2.0 0.3898 0.1694 0.04433 76.70
    4.0 0.4911 0.2395 0.05274 98.60
    7.0 0.5918 0.3122 0.06147 120.35
   12.0 0.7083 0.3988 0.07185 145.40
   20.0 0.8398 0.4984 0.08381 173.54
Readings: n [1e18 cm^-3], E_min [meV], m* [m_e], fitted m* [m_e]
   1.02 59.8 0.03844 0.03868
   2.07 76.9 0.04563 0.04485
   4.09 99.5 0.05293 0.05291
   6.86 120.8 0.05978 0.06073
  11.67 145.9 0.06939 0.07059
  20.03 172.9 0.08456 0.08286
Intercept a = 6.40993e-04 +/- 6.7e-05 m_e^2
Slope b = 8.43989e-02 +/- 2.7e-03 m_e^2 nm^2
Correlation of a and b = -0.817
Chi-squared = 4.13 for 4 degrees of freedom
Fitted m0 = 0.02532 +/- 0.00132 m_e = 2.306e-32 kg
Fitted alpha = 2.285 +/- 0.184 1/eV
Predicted spreads: m0 0.00134 m_e, alpha 0.208 1/eV
Repeated-fit spreads: m0 0.00135 m_e, alpha 0.213 1/eV
Repeated-fit means: m0 0.02395 m_e, alpha 2.519 1/eV
Intercept spread: weighted 6.46e-05, equal 9.14e-05 m_e^2
300 K mass shift: lowest n 5.52 %, highest 0.55 %
Thermal expansion at lowest n = 5.77 %
Lowest E_F/(k_B 300 K) = 4.54
4 meV damping mobility: 7598 to 3453 cm2/Vs
k.p inputs: gap 0.36 eV, spin-orbit splitting 0.39 eV
Blocked permittivity: lowest n 0.155, highest 0.680
Mesh shifts: blocked permittivity 1.1e-13, thermal mass 9.1e-13 (relative)
Effect: change of extracted m0 [%], alpha [%]
  300 K: +13.78, -13.90
  damping 4 meV: -4.86, +5.39
  lattice term omitted: -19.83, +28.07
  blocked interband: +7.38, -19.12
  300 K+damping+blocked: +15.58, -26.24
  assumed eps_inf +0.3: -3.16, -2.07
  density scale +5%: +5.00, +1.64
Three-level edge: m0 0.02400 m_e, alpha 2.379 1/eV
Three-level line fit: m0 0.02606 m_e, alpha 1.883 1/eV
Three-level largest residual in m*^2 = 1.612 %
Satellite inputs: offset 0.70 eV, total DOS mass 0.29 m_e
Satellite density at highest n, 300 K = 1.42e+15 cm^-3
Density where E_F reaches satellite edge = 4.51e+19 cm^-3
every check passed
```
